# Why a Semilocal Functional Divides One Electron Between Two Distant Donors

**Q:** I modelled two identical, well-separated defects sharing one extra electron. The semilocal calculation puts half of it on each. Is that already wrong?

**A:** Not by itself. Let $A$ and $B$ be the lowest orbitals of the two sites and $s$ the small splitting that tunnelling causes. With perfect symmetry the exact one-electron ground state is $(A+B)/\sqrt2$, and its density is also half and half. The density of the symmetric case therefore cannot convict the functional. Two other things can: the energy of the divided state relative to the localised one, and the response when one site is made slightly lower.

For the exact response, let site $A$ lie lower by $\Delta$. In the basis $(A,B)$, with energies measured from the mean,

$$H=\begin{pmatrix}-\Delta/2&-s/2\\-s/2&\Delta/2\end{pmatrix}.$$

Its eigenvalues are $\pm\tfrac12\sqrt{\Delta^2+s^2}$. In the lower state let $p$ be the share on $A$. The derivative of the lower eigenvalue with respect to $\Delta$ equals the expectation value of $\partial H/\partial\Delta$, which is $-\tfrac12p+\tfrac12(1-p)=\tfrac12-p$. Hence

$$p=\frac12\left(1+\frac{\Delta}{\sqrt{\Delta^2+s^2}}\right).$$

For $\Delta\gg s$ the share left on $B$ is about $(s/2\Delta)^2$. Since $s$ falls exponentially with distance, a minute difference localises the electron.

**Q:** What should the energy do if I imagine a fraction of an electron on one site?

**A:** Let $f(q)$ be the energy of one isolated site holding $q$ electrons on average, $0\le q\le1$. A fractional average means a statistical mixture: one electron with probability $q$, none with probability $1-q$. Energies of a mixture add with these weights, so

$$f_{\rm exact}(q)=(1-q)f(0)+q f(1).$$

This assumes that a second electron is bound less strongly than the first, so that admixing the two-electron state does not pay. For two infinitely distant sites with shares $p$ and $1-p$,

$$f(p)+f(1-p)=(1-p)f(0)+pf(1)+pf(0)+(1-p)f(1)=f(0)+f(1).$$

The share has dropped out: every division costs the same.

If an approximate $f$ is strictly convex instead, the midpoint of $p$ and $1-p$ is $\tfrac12$, and convexity gives

$$2f(\tfrac12)<f(p)+f(1-p)\qquad(p\ne\tfrac12).$$

Even division is then the unique minimum, however far apart the sites are.

**Q:** Why would a semilocal functional bend the line?

**A:** Take a site that binds one spin-polarised electron in a normalised orbital $\varphi$. Its fractional energy is

$$f(q)=\min_\varphi\left\{q\langle h\rangle+\tfrac12q^2J+E_{xc}[q|\varphi|^2]\right\},$$

where $h$ contains the kinetic energy and the attraction of the site, and $J$ is the Coulomb integral of $|\varphi|^2$ with itself. The middle term is quadratic because the density appears twice in it. A single electron does not repel itself, and exact exchange supplies $-\tfrac12q^2J$, which removes the term at every $q$.

A semilocal functional does not have that dependence. For local exchange the energy density is proportional to $n^{4/3}$, so at fixed $\varphi$ the energy varies as $q^{4/3}$. Suppose that between $q=\tfrac12$ and $q=1$ the semilocal energy follows $-Xq^\alpha$ with $\alpha<2$. Define the bias of even division as

$$b=2f(\tfrac12)-f(0)-f(1),\qquad f(0)=0.$$

At fixed orbital the term linear in $q$ cancels, and

$$b_{\rm frozen}=\left(2\cdot\frac J8-\frac J2\right)-X\left(2\cdot2^{-\alpha}-1\right)=-\frac J4+X\left(1-2^{1-\alpha}\right).$$

If the functional is good for a whole electron, $X\approx J/2$. With $\alpha=2$ the second term would be $J/4$ and the bias would vanish. With smaller $\alpha$ it is too small, and $b$ is negative. The cancellation that works for a whole electron fails for half of one.

**Q:** So the energy is convex between the integers, and that is the whole reason?

**A:** For a single electron outside an empty shell that wording is slightly too strong. As $q\to0$, both $q^2$ and $q^{4/3}$ vanish faster than $q$, so $f$ starts with the slope of the bare level, $e_0$. But $q^{4/3}$ is larger than $q^2$ at small $q$, and exchange is negative, so $f$ at once drops below its own starting tangent. A convex function never lies below a tangent, so $f$ is not convex there. In fact it is concave near $q=0$: the second derivative of $-q^{4/3}$ is $-\tfrac49q^{-2/3}$, which outweighs the constant one of the $q^2$ term when $q$ is small.

There is a second way to see it. If the functional is accurate for a whole electron, $f(1)\approx e_0$, and the starting tangent coincides with the chord from $f(0)$ to $f(1)$. A function convex throughout would have to lie on or above the tangent and on or below the chord, so it could only be the straight line.

The condition needed for the bias is weaker than convexity: $f$ must lie below its chord at the midpoint, and the two-site energy must fall as the division becomes more even. Convexity over most of the interval produces this here.

**Q:** Can we put numbers on it for something I might grow?

**A:** Take shallow donors in GaN, described by an isotropic effective mass $m=0.20$ (in electron masses) and a static dielectric constant $\varepsilon=9.5$. Both are rough typical values. Measuring length in $a^*=\varepsilon a_0/m$ and energy in $\mathrm{Ha}^*=\mathrm{Ha}\,m/\varepsilon^2$ gives the kinetic and Coulomb terms the same coefficients as for an ordinary electron near a unit point charge. We then apply PBE in these units to the donor electron alone.

This is a model of the functional's error, not a full PBE calculation for GaN. In a full calculation the donor electron adds a thin density to that of the valence electrons, and the exchange energy changes almost linearly with it. The linear part acts like a potential, so almost nothing cancels the $q^2$ self-repulsion, even for a whole electron. The curve still bends upward and favours even division, but the whole electron is bound too weakly and the concave region near $q=0$ is absent. The numbers below belong to the one-electron model. Numerically,

$$a^*=\frac{9.5}{0.20}\times0.0529\ \text{nm}=2.51\ \text{nm},\qquad \mathrm{Ha}^*=60.3\ \text{meV}.$$

The exact binding energy in this model is half of $\mathrm{Ha}^*$, or 30.15 meV. PBE gives for one donor:

| $q$ | $f$ (meV) | depth below chord (meV) |
|---|---:|---:|
| 0 | 0 | 0 |
| 0.25 | −9.735 | 2.198 |
| 0.50 | −18.285 | 3.210 |
| 0.75 | −25.095 | 2.482 |
| 1 | −30.150 | 0 |

The whole-electron energy agrees with the exact one to two decimals, while the half-electron energy is 3.2 meV too low. The bias at infinite distance is

$$b=2(-18.285)+30.150=-6.42\ \text{meV}.$$

The concave region ends at $q=0.08$; beyond it the curve bends upward.

**Q:** How do you know that the mismatch of powers is responsible, and not the orbital changing its shape?

**A:** Freeze the orbital at its bare-donor form. The Hartree part of the bias is then $-J/4=-9.42$ meV, and the exchange-correlation part is $+3.26$ meV. Their sum, $-6.16$ meV, is already most of the relaxed value of $-6.42$ meV; letting the orbital relax adds about $-0.26$ meV.

The effective power between half and one electron is $\alpha=1.275$. Inserting it in the frozen formula,

$$X=\frac{3.26}{1-2^{-0.275}}=\frac{3.26}{0.174}\approx18.8\ \text{meV},\qquad \frac J2=2\times9.42=18.8\ \text{meV}.$$

The two cancel well at $q=1$, as assumed. At $q=\tfrac12$ they do not, because $2^{-1.275}$ is larger than $2^{-2}$.

Another test is to replace part of the semilocal exchange by exact exchange. PBE0 replaces a quarter, so roughly three quarters of the error should survive. The computed bias is $-4.74$ meV, which is 74% of the PBE value. This hybrid reduces the bias but does not remove it.

**Q:** My sites are at a finite distance. Don't two half-charges repel each other?

**A:** They do, and this opposes the spreading. Let the donors be a distance $R$ apart, with shares $p$ and $1-p$. In effective units, and for negligible overlap, the terms between the sites are

$$\underbrace{\frac1R}_{\text{donor–donor}}-\underbrace{\frac pR-\frac{1-p}R}_{\text{electron–other donor}}+\underbrace{\frac{p(1-p)}R}_{\text{Hartree}}=\frac{p(1-p)}R.$$

The first three terms cancel. The last is the repulsion between the two parts of the same electron. Exact exchange would remove it too, but a semilocal functional looks only at the density around each point and has no term linking distant sites. The PBE energy is therefore

$$W(p)=f(p)+f(1-p)+\frac{p(1-p)}R,$$

apart from small tunnelling and polarisation terms. Relative to the localised state, with $W(1)=f(1)$, even division gains

$$W(\tfrac12)-W(1)=b+\frac1{4R}.$$

For 30 nm, $R=30/2.514=11.94$ and the repulsion is $60.30/(4\times11.94)=1.26$ meV. The prediction is $-6.42+1.26=-5.16$ meV. A direct minimisation of the full two-centre PBE energy, which does not use this site formula, also gives $-5.16$ meV. At 45 nm the repulsion is only 0.84 meV, and both routes give $-5.58$ meV.

So the false gain does not fade with distance. It grows towards the one-site limit of $-6.42$ meV, since separation removes the repulsion but leaves the bent $f$ untouched.

**Q:** Now make one donor slightly lower. What happens?

**A:** Apply 1 kV/cm along the line joining them. The site difference is

$$\Delta=eFd=(10^5\ \text{V/m})(30\times10^{-9}\ \text{m})\,e=3.0\ \text{meV}.$$

The exact tunnelling splitting at this spacing is about 7 µeV. The share left on the upper site is thus roughly

$$\left(\frac{0.007}{2\times3.0}\right)^2\approx1\times10^{-6}.$$

The exact electron is localised for practical purposes.

For PBE we minimise $W(p)-\Delta p$, where $p$ is the lower site's share. This needs the slope of $f$. Because the orbital already minimises the energy, its change with $q$ contributes nothing to first order, and only the explicit dependence on $q$ remains:

$$f'(q)=\langle h\rangle+qJ+\int v_{xc}|\varphi|^2\,d^3r=\epsilon(q),$$

the orbital energy. The condition for a stationary division is therefore

$$\epsilon(p)-\epsilon(1-p)+\frac{1-2p}R=\Delta.$$

Near even division write $p=\tfrac12+x$. Then $\epsilon(p)-\epsilon(1-p)\approx2f''(\tfrac12)x$ and $(1-2p)/R=-2x/R$, so

$$x\approx\frac{\Delta}{2f''(\frac12)-2/R}.$$

The table gives an estimate of the curvature:

$$f''(\tfrac12)\approx\frac{-9.735+2(18.285)-25.095}{0.25^2}=27.8\ \text{meV}.$$

Since $2/R$ is eight times the repulsion of 1.26 meV, or 10.1 meV, the denominator is $55.7-10.1=45.6$ meV and $x\approx3.0/45.6=0.066$. The direct two-centre calculation gives a lower-site share of 0.565, in agreement with this estimate. At 2 kV/cm the share is 0.630. The exact share is 1.000 in both cases, to the digits shown.

This is the clearest sign of the bias. A difference more than 400 times the tunnelling splitting moves the PBE electron only from 50% to 56%.

**Q:** Will a large enough difference localise it in PBE?

**A:** Yes. The localised state is the lowest when $W(1)-\Delta\le W(p)-\Delta p$ for every other $p$, that is,

$$\Delta\ge\max_{p<1}\frac{W(1)-W(p)}{1-p}.$$

Evaluated in steps of 0.05 in $p$, this requires about 16 meV, or some 5.5 kV/cm over 30 nm.

The localised state can become a local minimum earlier. At $p=1$ the slope of $W$ is

$$W'(1)=\epsilon(1)-\epsilon(0)-\frac1R=-16.83+30.15-5.05=8.3\ \text{meV}.$$

For $\Delta$ above this value, moving a very small share to the upper site costs energy, although a larger transfer still lowers it until $\Delta$ reaches about 16 meV. Between the two values the site model has a localised local minimum and a lower, divided one. The barrier protecting the localised minimum lies at a very small transferred share, so near the lower end of the range the tunnelling left out of the site model can remove it. Higher in the range, a calculation started from a localised guess could stop at the wrong PBE minimum and look correct. The range exists because $f$ is concave near the empty shell, so the first small portion moved and a larger one are priced differently. It therefore belongs to the one-electron model and is not expected where that concave region is absent.

**Q:** For deep defects, the lattice relaxes around the trapped charge. Does that rescue the calculation?

**A:** It can, if the relaxation is strong enough. As a simple model, let each site distort linearly with its own charge, so that relaxation lowers its energy by $\lambda p^2$. The two-site total is

$$-\lambda\left[p^2+(1-p)^2\right].$$

A localised charge gains $\lambda$, while an even division gains $\lambda/2$. Relaxation therefore favours localisation by $\lambda/2$. With negligible tunnelling, exact electronic energies are flat in $p$, and any positive $\lambda$ localises the charge. In the semilocal calculation the localised state beats the even one only if

$$\frac\lambda2>-\left(b+\frac1{4R}\right).$$

For a false gain of 5.16 meV, as in our 30 nm pair, this means $\lambda>10.3$ meV. That number only shows the scale: the static dielectric constant of the donor model already includes the response of the lattice, so adding $\lambda$ to that pair would count it twice. The condition compares just these two states; in general an uneven division might still be lower. If $\lambda$ falls short, the lowest semilocal state misses both the localised charge and the full distortion that goes with it, although a calculation started from a localised guess may still be held in a local minimum.

The meV values here belong to the one-electron model of a shallow donor. The argument carries over to a compact defect, but its size must be computed for that defect, because orbital extent, screening and the other electrons all change.

**Q:** How close is this example to real GaN, and should it worry me at growth temperature?

**A:** A binding energy near 30 meV is a reasonable rough value for shallow donors in GaN, and one donor per $(30\ \text{nm})^3$ is $3.7\times10^{16}\ \text{cm}^{-3}$, a light doping level. The ratio $a^*/d=0.084$ is well below the rough value of 0.25 at which such donors turn metallic. The assumption that fails most plainly in a working device is low temperature. At 4 K, $kT=0.34$ meV, and at 1 kV/cm the thermal population ratio of the upper to the lower site is $2\times10^{-4}$. At 300 K, $kT=26$ meV is comparable with the binding energy, and at a growth temperature of 1300 K it is 112 meV, so a bound electron shared by two donors is no longer the relevant state.

Within the low-temperature case, coupling to lattice vibrations is the largest correction to a single donor that I have sized. A weak-coupling estimate raises the mass by about 8% and the binding by 2.3 meV; if the bias scales in the same way, its infinite-distance value changes by about 0.5 meV. That estimate is itself rough, since the binding energy is a third of the assumed 90 meV phonon energy. A 10% anisotropy shifts the level by about 1 meV, equally on both donors. Chemical differences close to the donor core are left out; they too are equal for equivalent donors, but they change the absolute binding. Field ionisation by tunnelling is negligible at 2 kV/cm, with an exponential factor near $10^{-35}$. At 5.5 kV/cm the factor has grown to about $2\times10^{-13}$ and the donor would empty within roughly a millisecond, so that field is only a way of stating a site difference of 16 meV.

Real samples also lack the perfect symmetry we started from. At low temperature two donors share a single electron only if the other one has been removed, in bulk material usually by an acceptor. Charged acceptors are then present, and other donors may be ionised too. One such ion 30 nm away produces 1.7 kV/cm, more than the first field used above. Its effect depends on where the ion sits. If it is equally far from both donors, it leaves them level. If it lies on the line through them, 30 nm beyond the nearer one, the site difference is $\frac{60.30}{11.94}\left(1-\frac12\right)\approx2.5$ meV. In this model that localises the exact electron and leaves the PBE electron spread over both donors.

**Q:** What should I check in my own calculation?

**A:** Compute the isolated defect at $q=0$, $\tfrac12$ and 1 with the same functional and the same fixed atomic positions. If the atoms relaxed at each $q$, lattice relaxation would already be inside $f$ and would be counted twice below. In a periodic cell, also correct each energy for the interaction of the net charge with its images and the background. The leading part of this error goes as the square of the net charge, so it does not cancel in the combination below and can hide a negative value. If $2f(\tfrac12)-f(0)-f(1)$ is clearly negative, set it against the energies that should localise the charge: site differences and lattice relaxation. For sites far enough apart that the tunnelling splitting is small compared with the bias, a spread state is not reliable evidence of delocalisation: the functional can keep the charge divided, wholly or in part, unless these energies are several times larger than the bias. For closer sites, tunnelling spreads the exact electron too. For the donor pair at 30 nm, the site difference had to be about three times the false gain of 5.16 meV before PBE localised the electron fully. Then start the two-site calculation from both a localised and a divided guess, and compare the final energies. Agreement between the starts suggests which state the functional prefers; it does not show that the functional is right. The full set of values for the donor pair is in the numerical output.

## Values computed for the example and the checks

```
mass 0.20 m_e, dielectric constant 9.5 (rough)
effective Bohr radius: 2.514 nm
effective Hartree: 60.30 meV
donor binding energy: 30.15 meV
spacing: 30 nm = 11.94 effective radii
One donor, PBE: q, f(q) in meV, depth below chord in meV
  0.00     0.000   -0.000
  0.25    -9.735    2.198
  0.50   -18.285    3.210
  0.75   -25.095    2.482
  1.00   -30.150    0.000
slope at q=0+ (bare level): -30.15 meV
slope at q=1: -16.83 meV
f is concave below q = 0.082
2f(1/2)-f(1), PBE: -6.419 meV
2f(1/2)-f(1), PBE0: -4.738 meV
frozen orbital, Hartree part: -9.422 meV
frozen orbital, xc part: 3.263 meV
frozen orbital, sum: -6.159 meV
xc power between q=1/2 and 1: 1.275
Even division minus localised, PBE: direct, law (meV)
  30 nm: -5.159, -5.156
  45 nm: -5.578, -5.577
site repulsion at 30 nm: 1.263 meV
exact tunnelling splitting: 6.95 ueV
Field kV/cm, tilt meV, lower-site share: exact, PBE, law
  1.0 3.00 1.0000 0.5646 0.5649
  2.0 6.00 1.0000 0.6302 0.6307
PBE tilt for full localisation: 16.38 meV
Neglected effects (rough inputs)
kT at 4 K: 0.345 meV
upper/lower thermal ratio, first field: 1.7e-04
kT at 300 K: 25.9 meV
kT at growth, 1300 K: 112.0 meV
anisotropy ratio 0.9: level shift -1.01 meV
phonon energy 90 meV, fast constant 5.3
Frohlich coupling: 0.46
phonon mass effect on binding: 2.30 meV
binding/gap (gap 3.4 eV): 0.0089
log10 field-ionisation factor, second field: -35
donor density 1/R^3: 3.70e+16 cm^-3
radius/spacing (metallic near 0.25): 0.084
field of one ion at 30 nm: 1.68 kV/cm
```
